# Nitrogen potential and the Mg limit set by Mg3N2 in GaN: a program that tests the result

```python
"""
Result under test: the largest Mg chemical potential allowed by Mg3N2 is
    mu_Mg_max = min(0, (H - 2*mu_N)/3),
H = formation energy per Mg3N2 unit, mu_Mg measured from Mg metal,
mu_N from half an N2 molecule. With H = -4.8 eV it rises from -1.6 to
-0.8 eV when mu_N falls from 0 to -1.2 eV.
The independent road minimises the energy of a given number of Mg atoms over
the possible phases and differentiates with respect to that number.
The example is Mg in GaN; all energies are in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog

H_NITRIDE = -4.8       # per Mg3N2 unit
H_HOST = -1.2          # per GaN unit, rough round value
H_MGGA = -0.2          # per MgGa unit, rough round value
DROP = 1.2             # fall of the nitrogen potential
TEMPERATURE = 1000.0   # K
PRESSURE_TORR = 760.0
TORR = const.atm / 760.0
EV = const.e
KT = const.k * TEMPERATURE / EV
HARTREE = const.value("Hartree energy in eV")

# Arbitrary absolute energies of the elements per atom; they must cancel.
E_MG, E_N, E_GA = -3.1, -8.7, -5.3


def limit_formula(mu_n, h=H_NITRIDE):
    return min(0.0, (h - 2.0 * mu_n) / 3.0)


def limit_from_minimum(mu_n, h=H_NITRIDE, h_host=None):
    """Derivative of the minimum energy with respect to the Mg number.
    N (and Ga, if a host is given) is exchanged with a reservoir."""
    e_nitride = 3 * E_MG + 2 * E_N + h
    costs = [E_MG, e_nitride - 2 * (E_N + mu_n)]
    mg_content = [1.0, 3.0]
    if h_host is not None:
        mu_ga = h_host - mu_n
        e_mgga = E_MG + E_GA + H_MGGA
        costs.append(e_mgga - (E_GA + mu_ga))
        mg_content.append(1.0)

    def minimum(n_mg):
        res = linprog(costs, A_eq=[mg_content], b_eq=[n_mg],
                      bounds=[(0, None)] * len(costs), method="highs")
        assert res.success
        return res.fun

    return minimum(1.5) - minimum(0.5) - E_MG


# Limits, over a range that includes the change to Mg metal
for mu in np.linspace(-3.0, 0.0, 13):
    assert abs(limit_from_minimum(mu) - limit_formula(mu)) < 1e-8
mg_n_rich = limit_from_minimum(0.0, h_host=H_HOST)
mg_n_poor = limit_from_minimum(-DROP, h_host=H_HOST)
assert abs(mg_n_rich + 1.6) < 1e-8
assert abs(mg_n_poor + 0.8) < 1e-8
metal_crossing = H_NITRIDE / 2.0
assert limit_from_minimum(metal_crossing + 0.01) < -1e-3
assert abs(limit_from_minimum(metal_crossing - 0.01)) < 1e-8
mgga_bound = H_MGGA - (H_HOST + DROP)
assert mgga_bound > mg_n_poor

# Neutral defects: atoms added to the crystal (Mg, Ga, N)
potential_change = np.array([mg_n_poor - mg_n_rich, DROP, -DROP])
added_atoms = {"Mg_Ga": (1, -1, 0), "V_N": (0, 0, -1),
               "Mg_Ga-V_N": (1, -1, -1)}
defect_change = {name: -float(np.dot(atoms, potential_change))
                 for name, atoms in added_atoms.items()}
assert abs(defect_change["Mg_Ga"] - DROP / 3) < 1e-8
assert abs(defect_change["V_N"] + DROP) < 1e-8
assert abs(defect_change["Mg_Ga-V_N"] + 2 * DROP / 3) < 1e-8

# N2 gas, measured from the molecular ground state
MASS_N = 14.007 * const.atomic_mass
BOND_ANGSTROM = 1.10   # rough
VIB_QUANTUM = 0.29     # rough
inertia = 0.5 * MASS_N * (BOND_ANGSTROM * 1e-10) ** 2
rot_constant = const.hbar ** 2 / (2 * inertia) / EV
wavelength = const.h / np.sqrt(2 * np.pi * 2 * MASS_N * KT * EV)
q_rot = KT / (2 * rot_constant)
q_vib = 1.0 / (1.0 - np.exp(-VIB_QUANTUM / KT))

levels = np.arange(0, 400)
q_rot_sum = 0.5 * np.sum((2 * levels + 1)
                         * np.exp(-levels * (levels + 1) * rot_constant / KT))
assert abs(q_rot_sum / q_rot - 1) < 2e-3   # classical rotor, error B/(3kT)
box = 20e-9
n_box = np.arange(1, 20001)
box_energy = (const.h * n_box / box) ** 2 / (8 * 2 * MASS_N) / EV
q_line = np.sum(np.exp(-box_energy / KT))
assert abs(q_line * wavelength / box - 1) < 1e-3   # finite box length
q_vib_sum = np.sum(np.exp(-np.arange(200) * VIB_QUANTUM / KT))
assert abs(q_vib_sum / q_vib - 1) < 1e-10


def mu_n_gas(p_torr):
    volume_per_molecule = KT * EV / (p_torr * TORR)
    return -0.5 * KT * np.log(volume_per_molecule / wavelength ** 3
                              * q_rot * q_vib)


mu_gas = mu_n_gas(PRESSURE_TORR)
p_edge = PRESSURE_TORR * np.exp(2 * (-DROP - mu_gas) / KT)
p_zero = PRESSURE_TORR * np.exp(-2 * mu_gas / KT)
assert abs(mu_n_gas(p_edge) + DROP) < 1e-9
assert abs(mu_n_gas(p_zero)) < 1e-9
pressure_factor = p_edge / p_zero
assert abs(pressure_factor / np.exp(-2 * DROP / KT) - 1) < 1e-8
mg_at_gas = limit_from_minimum(mu_gas)

# Harmonic vibrations of the solid phases, rough mean phonon energies.
# Melting is left out. At 1000 K it lowers the free energy of gallium by about
# 0.13 eV per atom, which would move the Ga-rich edge to about -1.06 eV.
PHONON = {"Mg3N2": 0.040, "Mg": 0.020, "GaN": 0.045, "Ga": 0.015}


def thermal_energy(phase, atoms):
    return 3 * atoms * KT * np.log(1 - np.exp(-PHONON[phase] / KT))


nitride_shift = thermal_energy("Mg3N2", 5) - thermal_energy("Mg", 3)
host_shift = thermal_energy("GaN", 2) - thermal_energy("Ga", 1)
h_hot = H_NITRIDE + nitride_shift
host_hot = H_HOST + host_shift
hot_n_rich = limit_from_minimum(0.0, h=h_hot)
hot_same_drop = limit_from_minimum(-DROP, h=h_hot)
hot_host_edge = limit_from_minimum(host_hot, h=h_hot, h_host=host_hot)
rise = mg_n_poor - mg_n_rich
assert abs((hot_same_drop - hot_n_rich) - rise) < 1e-8
assert abs((hot_host_edge - hot_n_rich) + 2 * host_hot / 3) < 1e-8


def show(label, value, unit, form=".3f"):
    print(f"{label}: {format(value, form)} {unit}".rstrip())


show("Mg3N2 formation energy per unit", H_NITRIDE, "eV")
show("GaN formation energy per unit (rough)", H_HOST, "eV")
show("drop of nitrogen potential", DROP, "eV")
show("max mu_Mg at mu_N = 0", mg_n_rich, "eV")
show("max mu_Mg after the drop", mg_n_poor, "eV")
show("max mu_Mg at mu_N = 0", mg_n_rich / HARTREE, "hartree", ".5f")
show("max mu_Mg after the drop", mg_n_poor / HARTREE, "hartree", ".5f")
show("rise of max mu_Mg", rise, "eV")
show("mu_N where Mg metal takes over", metal_crossing, "eV")
show("MgGa formation energy per unit (rough)", H_MGGA, "eV")
show("MgGa bound on mu_Mg after the drop", mgga_bound, "eV")
for name, change in defect_change.items():
    show(f"neutral {name} energy change", change, "eV")
show("temperature", TEMPERATURE, "K", ".0f")
show("kT", KT, "eV", ".5f")
for name, change in defect_change.items():
    show(f"neutral {name} concentration, after/before",
         np.exp(-change / KT), "(ratio)", ".3g")
show("N2 bond length (rough)", BOND_ANGSTROM, "angstrom", ".2f")
show("N2 vibration quantum (rough)", VIB_QUANTUM, "eV", ".2f")
show("N2 thermal wavelength", wavelength * 1e10, "angstrom", ".4f")
show("N2 q_rot with factor 1/2", q_rot, "(number)", ".1f")
show("N2 q_vib", q_vib, "(number)", ".4f")
show("N2 reference pressure", PRESSURE_TORR, "Torr", ".0f")
show("mu_N of N2 at this pressure", mu_gas, "eV")
show("max mu_Mg at this gas potential", mg_at_gas, "eV")
show("N2 pressure for mu_N = -1.2 eV", p_edge, "Torr", ".3g")
show("ideal N2 pressure for mu_N = 0", p_zero, "Torr", ".2e")
show("pressure factor for the full drop", pressure_factor, "(ratio)", ".2e")
for phase, energy in PHONON.items():
    show(f"mean phonon energy of {phase} (rough)", energy, "eV")
show("vibrational shift of Mg3N2 formation energy, solid Mg", nitride_shift, "eV")
show("vibrational shift of GaN formation energy, solid Ga", host_shift, "eV")
show("max mu_Mg at mu_N = 0, with vibrations", hot_n_rich, "eV")
show("max mu_Mg after same drop, with vibrations", hot_same_drop, "eV")
show("Ga-rich edge mu_N, with vibrations, solid Ga", host_hot, "eV")
show("max mu_Mg at that edge, with vibrations", hot_host_edge, "eV")
show("rise over that host window", hot_host_edge - hot_n_rich, "eV")
print("OK")
```

It prints:

```
Mg3N2 formation energy per unit: -4.800 eV
GaN formation energy per unit (rough): -1.200 eV
drop of nitrogen potential: 1.200 eV
max mu_Mg at mu_N = 0: -1.600 eV
max mu_Mg after the drop: -0.800 eV
max mu_Mg at mu_N = 0: -0.05880 hartree
max mu_Mg after the drop: -0.02940 hartree
rise of max mu_Mg: 0.800 eV
mu_N where Mg metal takes over: -2.400 eV
MgGa formation energy per unit (rough): -0.200 eV
MgGa bound on mu_Mg after the drop: -0.200 eV
neutral Mg_Ga energy change: 0.400 eV
neutral V_N energy change: -1.200 eV
neutral Mg_Ga-V_N energy change: -0.800 eV
temperature: 1000 K
kT: 0.08617 eV
neutral Mg_Ga concentration, after/before: 0.00964 (ratio)
neutral V_N concentration, after/before: 1.12e+06 (ratio)
neutral Mg_Ga-V_N concentration, after/before: 1.08e+04 (ratio)
N2 bond length (rough): 1.10 angstrom
N2 vibration quantum (rough): 0.29 eV
N2 thermal wavelength: 0.1043 angstrom
N2 q_rot with factor 1/2: 174.7 (number)
N2 q_vib: 1.0358 (number)
N2 reference pressure: 760 Torr
mu_N of N2 at this pressure: -1.026 eV
max mu_Mg at this gas potential: -0.916 eV
N2 pressure for mu_N = -1.2 eV: 13.3 Torr
ideal N2 pressure for mu_N = 0: 1.65e+13 Torr
pressure factor for the full drop: 8.03e-13 (ratio)
mean phonon energy of Mg3N2 (rough): 0.040 eV
mean phonon energy of Mg (rough): 0.020 eV
mean phonon energy of GaN (rough): 0.045 eV
mean phonon energy of Ga (rough): 0.015 eV
vibrational shift of Mg3N2 formation energy, solid Mg: -0.059 eV
vibrational shift of GaN formation energy, solid Ga: 0.009 eV
max mu_Mg at mu_N = 0, with vibrations: -1.620 eV
max mu_Mg after same drop, with vibrations: -0.820 eV
Ga-rich edge mu_N, with vibrations, solid Ga: -1.191 eV
max mu_Mg at that edge, with vibrations: -0.826 eV
rise over that host window: 0.794 eV
OK
```
